# Threshold law for momentum-conserving impact ionisation in d dimensions: test program

```python
"""Impact ionisation near threshold in d dimensions.
Result under test, for one primary electron and three final particles:
  W = (2 pi/hbar) U^2 J,
  J = (m1 m2 m3/M)^(d/2) D^(d-1) / ((d-1)! (2 pi hbar^2)^d),
  D = E - Eg - hbar^2 kappa^2/(2 M),   M = m1 + m2 + m3.
m1, m2: final electron masses; m3: hole mass; E: primary energy above the
conduction edge; Eg: gap; kappa: total wave vector measured from the final
band edges; U: constant interaction strength; D: available energy.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(12345)


def phase_space(d, masses, available, hbar2=1.0):
    """Derived formula for J; hbar2 is hbar^2 over the unit of mass."""
    if available <= 0:
        return 0.0
    m1, m2, m3 = masses
    reduced = m1 * m2 * m3 / sum(masses)
    return (reduced ** (d / 2) * available ** (d - 1)
            / (math.factorial(d - 1) * (2 * math.pi * hbar2) ** d))


# ---- Sampling of the original momentum integral, hbar = 1 ----
test_masses = (1.0, 1.3, 2.0)
levels = np.array([0.6, 0.8, 1.0])
window = 0.1


def sampled_integrals(d, conserve, vanishing=False, samples=1500000):
    """Delta function replaced by a narrow window; fixed sampling box."""
    m1, m2, m3 = test_masses
    total = sum(test_masses)
    kappa = np.full(d, 0.7)
    if conserve:
        half = [math.sqrt(2 * m * (total - m) / total * 1.1)
                for m in (m1, m2)]
        p1 = kappa * m1 / total + half[0] * rng.uniform(-1, 1, (samples, d))
        p2 = kappa * m2 / total + half[1] * rng.uniform(-1, 1, (samples, d))
        p3 = kappa - p1 - p2
        floor = kappa @ kappa / (2 * total)
    else:
        half = [math.sqrt(2 * m * 1.1) for m in test_masses]
        p1, p2, p3 = [h * rng.uniform(-1, 1, (samples, d)) for h in half]
        floor = 0.0
    energy = sum((p * p).sum(axis=1) / (2 * m)
                 for p, m in zip((p1, p2, p3), test_masses))
    weight = np.ones(samples)
    if vanishing:
        weight = ((p1 / m1 - p2 / m2) ** 2).sum(axis=1)
    box = np.prod([(2 * h) ** d for h in half])
    values = []
    for level in levels:
        inside = np.abs(energy - floor - level) < window * level
        values.append(box * weight[inside].sum() / samples
                      / (2 * window * level))
    return np.array(values)


def fitted_power(values):
    return np.polyfit(np.log(levels), np.log(values), 1)[0]


power_rows = []
for d in (1, 2, 3):
    direct = sampled_integrals(d, True)
    formula = np.array([phase_space(d, test_masses, x) for x in levels])
    ratio = direct / (2 * math.pi) ** (2 * d) / formula
    assert np.all(np.abs(ratio - 1) < 0.04), (d, ratio)
    conserved = fitted_power(direct)
    vanishing = fitted_power(sampled_integrals(d, True, vanishing=True))
    free = fitted_power(sampled_integrals(d, False))
    assert abs(conserved - (d - 1)) < 0.1
    assert abs(vanishing - d) < 0.15
    assert abs(free - (1.5 * d - 1)) < 0.25
    power_rows.append((d, conserved, vanishing, free, ratio[-1]))

# ---- Mass tensors: full quadratic form against the reduced formula ----
tensors = []
for _ in range(3):
    root = rng.normal(size=(3, 3))
    tensors.append(root @ root.T + 0.5 * np.eye(3))
inv1, inv2, inv3 = [np.linalg.inv(t) for t in tensors]
form = np.block([[inv1 + inv3, inv3], [inv3, inv2 + inv3]])
tensor_sum = sum(tensors)
reduced_det = (np.prod([np.linalg.det(t) for t in tensors])
               / np.linalg.det(tensor_sum))
assert abs(np.linalg.det(form) * reduced_det - 1) < 1e-8
vector = np.array([0.4, -0.8, 0.3])
drive = np.concatenate([inv3 @ vector, inv3 @ vector])
lowest = 0.5 * (vector @ inv3 @ vector - drive @ np.linalg.solve(form, drive))
assert abs(lowest - 0.5 * vector @ np.linalg.solve(tensor_sum, vector)) < 1e-9

# ---- Example parameters: rough, silicon regime ----
hbar2 = const.hbar ** 2 / const.m_e / const.e * 1e18   # eV nm^2
hbar_ev = const.hbar / const.e                         # eV s
gap, m_c, m_v = 1.12, 0.32, 0.55
masses = (m_c, m_c, m_v)
mass_sum = sum(masses)
kappa = 1.0                                            # 1/nm
strength = 0.02                                        # eV nm^3
energies = (1.2, 1.3, 1.4)


def available_energy(energy, hole_mass=m_v, band_gap=gap):
    return energy - band_gap - hbar2 * kappa ** 2 / (2 * (2 * m_c + hole_mass))


def rate(energy, hole_mass=m_v, band_gap=gap):
    left = available_energy(energy, hole_mass, band_gap)
    return (2 * math.pi / hbar_ev * strength ** 2
            * phase_space(3, (m_c, m_c, hole_mass), left, hbar2))


# ---- Direct-gap threshold and slope by minimisation, hbar = Eg = 1 ----
def lowest_final_energy(k):
    target = np.array([k, 0.0, 0.0])

    def final(x):
        p1, p2 = x[:3], x[3:]
        p3 = target - p1 - p2
        return p1 @ p1 / (2 * m_c) + p2 @ p2 / (2 * m_c) + p3 @ p3 / (2 * m_v)
    found = minimize(final, np.full(6, 0.1), method="BFGS")
    return found.fun, found.x


def primary(k, alpha):
    kinetic = k * k / (2 * m_c)
    if alpha == 0:
        return kinetic
    return (math.sqrt(1 + 4 * alpha * kinetic) - 1) / (2 * alpha)


def excess(k, alpha):
    return primary(k, alpha) - 1 - lowest_final_energy(k)[0]


k_th = brentq(lambda k: excess(k, 0.0), 0.3, 3.0)
threshold_ratio = primary(k_th, 0.0)
assert abs(threshold_ratio - (2 * m_c + m_v) / (m_c + m_v)) < 1e-5
best = lowest_final_energy(k_th)[1]
hole_velocity = (k_th - best[0] - best[3]) / m_v
common = k_th / mass_sum
assert np.allclose([best[0] / m_c, best[3] / m_c, hole_velocity],
                   common, atol=1e-3)
for alpha in (0.0, 0.1):
    k0 = brentq(lambda k: excess(k, alpha), 0.3, 3.0)
    h = 0.01
    numeric = ((excess(k0 + h, alpha) - excess(k0 - h, alpha))
               / (primary(k0 + h, alpha) - primary(k0 - h, alpha)))
    velocity = k0 / m_c / (1 + 2 * alpha * primary(k0, alpha))
    assert abs(numeric - (1 - k0 / mass_sum / velocity)) < 1e-3
    assert numeric > 0


# ---- Average over primary directions around an isolated lowest threshold ----
def direction_average(d, x):
    edge = math.asin(math.sqrt(x / 0.3))
    return quad(lambda t: math.sin(t) ** (d - 2)
                * max(x - 0.3 * math.sin(t) ** 2, 0.0) ** (d - 1),
                0, edge, epsabs=0, epsrel=1e-9)[0]


averaged_powers = {}
for d in (2, 3):
    averaged_powers[d] = math.log(direction_average(d, 2e-3)
                                  / direction_average(d, 1e-3), 2)
    assert abs(averaged_powers[d] - 1.5 * (d - 1)) < 0.02


# ---- d = 3 by an area integral, also for nonparabolic electrons ----
def area_integral(available, alpha, points=1800):
    """kappa = 0; the angle between the electrons absorbs the delta."""
    top = math.sqrt(2 * m_c * available * (1 + alpha * available) / hbar2)
    p = (np.arange(points) + 0.5) * top / points
    kinetic = hbar2 * p ** 2 / (2 * m_c)
    if alpha > 0:
        kinetic = (np.sqrt(1 + 4 * alpha * kinetic) - 1) / (2 * alpha)
    a, b = p[:, None], p[None, :]
    hole = available - kinetic[:, None] - kinetic[None, :]
    scale = hbar2 / (2 * m_v)
    allowed = (hole >= scale * (a - b) ** 2) & (hole <= scale * (a + b) ** 2)
    area = (a * b * allowed).sum() * (top / points) ** 2
    return 8 * math.pi ** 2 / (2 * math.pi) ** 6 * m_v / hbar2 * area


E0 = energies[-1]
D0 = available_energy(E0)
J0 = phase_space(3, masses, D0, hbar2)
J_area = area_integral(D0, 0.0)
assert abs(J_area / J0 - 1) < 3e-3
nonparabolic = area_integral(D0, 0.5) / J_area

# ---- Variation of the direct Coulomb factor over the final states ----
lattice = 0.543
valley = 0.85 * 2 * math.pi / lattice
mu_a = m_c * m_v / (m_c + m_v)
mu_b = m_c * (m_c + m_v) / mass_sum
sphere = rng.normal(size=(200000, 6))
sphere /= np.linalg.norm(sphere, axis=1)[:, None]
a_vec = math.sqrt(2 * mu_a * D0 / hbar2) * sphere[:, :3]
s2 = math.sqrt(2 * mu_b * D0 / hbar2) * sphere[:, 3:]
kappa_vec = np.array([0.0, kappa, 0.0])
p1 = kappa_vec * m_c / mass_sum + a_vec - m_c / (m_c + m_v) * s2
p2 = kappa_vec * m_c / mass_sum + s2
p3 = kappa_vec - p1 - p2
final_energy = sum(hbar2 * (p * p).sum(axis=1) / (2 * m)
                   for p, m in zip((p1, p2, p3), masses))
assert np.allclose(final_energy, E0 - gap, atol=1e-10)
transfer = np.linalg.norm(np.array([0, valley, 0]) + kappa_vec - p1, axis=1)
q_threshold = valley + kappa * (1 - m_c / mass_sum)
coulomb = (q_threshold / transfer) ** 4
coulomb_low, coulomb_high = np.percentile(coulomb, [5, 95])
dielectric = 10.0
coulomb_strength = (const.e / const.epsilon_0 * 1e9
                    / (dielectric * q_threshold ** 2))

# ---- Other neglected effects at the highest example energy ----
t1, t2 = np.diag([0.92, 0.19, 0.19]), np.diag([0.19, 0.92, 0.19])
t3 = m_v * np.eye(3)
t_sum = t1 + t2 + t3
D_aniso = E0 - gap - hbar2 / 2 * kappa_vec @ np.linalg.solve(t_sum, kappa_vec)
det_ratio = (np.linalg.det(t1) * np.linalg.det(t2) * np.linalg.det(t3)
             / np.linalg.det(t_sum))
iso_ratio = (m_c * m_c * m_v / mass_sum) ** 3
anisotropy = math.sqrt(det_ratio / iso_ratio) * (D_aniso / D0) ** 2
heavy_hole = rate(E0, hole_mass=1.0) / rate(E0)
phonon_rate = 1e14
width = hbar_ev * phonon_rate
shift = np.linspace(-6, 6, 4001)
gauss = np.exp(-shift ** 2 / 2)
gauss /= gauss.sum()


def broadening(left):
    return (gauss * np.maximum(left + width * shift, 0) ** 2).sum() / left ** 2


field = 0.3                                            # MV/cm
field_scale = (hbar2 * (field * 0.1) ** 2 / (2 * mu_a)) ** (1 / 3)
gap_slope = -0.27e-3                                   # eV/K
hot = rate(E0, band_gap=gap + 100 * gap_slope) / rate(E0)
thermal = const.k * 300 / const.e
band_density = 12 * (m_c * thermal / (2 * math.pi * hbar2)) ** 1.5 * 1e21
carriers = 1e17
filling = carriers / band_density

# ---- Output ----
print("Sampled powers of available energy (dimensionless)")
for d, conserved, vanishing, free, ratio in power_rows:
    print(f"d={d}: momentum conserved, constant element {conserved:.2f}")
    print(f"d={d}: amplitude vanishing at threshold {vanishing:.2f}")
    print(f"d={d}: momentum not conserved {free:.2f}")
    print(f"d={d}: sampled/formula prefactor {ratio:.3f}")
for d in (2, 3):
    print(f"d={d}: power after direction average, isolated minimum {averaged_powers[d]:.2f}")
print(f"Direct-gap threshold/gap, example masses {threshold_ratio:.3f}")
print("Example inputs (rough, silicon regime)")
print(f"gap {gap:.2f} eV")
print(f"electron mass {m_c:.2f} m0, hole mass {m_v:.2f} m0")
print(f"sum of masses {mass_sum:.2f} m0")
print(f"kappa {kappa:.1f} 1/nm, illustrative strength U {strength:.3f} eV nm^3")
print(f"hbar^2/m0 {hbar2:.5f} eV nm^2, hbar {hbar_ev:.4e} eV s")
print(f"centre-of-mass energy {hbar2*kappa**2/(2*mass_sum):.4f} eV")
print(f"threshold at this kappa {E0-D0:.4f} eV")
print(f"m1 m2 m3/M {m_c*m_c*m_v/mass_sum:.5f} m0^2")
for energy in energies:
    print(f"E={energy:.1f} eV: available {available_energy(energy):.4f} eV, "
          f"rate {rate(energy):.3e} 1/s")
print(f"J at E={E0:.1f} eV: {J0:.4e} 1/(eV nm^6)")
print(f"area integral/formula for J {J_area/J0:.4f}")
print(f"mean time to ionise at E={E0:.1f} eV: {1e12/rate(E0):.1f} ps")
print(f"Neglected effects at E={E0:.1f} eV (rate factors unless noted)")
print(f"momentum transfer at threshold {q_threshold:.2f} 1/nm")
print(f"direct Coulomb term, unit overlaps, dielectric constant {dielectric:.0f}: "
      f"{coulomb_strength:.4f} eV nm^3")
print(f"direct Coulomb variation: mean factor {coulomb.mean():.3f}")
print(f"direct Coulomb 5 to 95 percent range {coulomb_low:.2f} to {coulomb_high:.2f}")
print(f"anisotropic electron masses (0.92, 0.19 m0), kappa on a valley axis {anisotropy:.3f}")
print(f"nonparabolic electrons, 0.5 1/eV, kappa=0: {nonparabolic:.3f}")
print(f"hole mass raised to 1.0 m0: {heavy_hole:.3f}")
print(f"phonon scattering rate {phonon_rate:.0e} 1/s, width {width:.4f} eV")
print(f"Gaussian broadening with that as rms width {broadening(D0):.3f}")
print(f"same broadening at E={energies[0]:.1f} eV: "
      f"{broadening(available_energy(energies[0])):.2f}")
print(f"ionisation/phonon rate {rate(E0)/phonon_rate:.2e}")
print(f"field {field:.1f} MV/cm: electron-hole energy scale {field_scale:.4f} eV")
print(f"gap shift alone at 400 K, gap slope {gap_slope*1e3:.2f} meV/K: {hot:.3f}")
print(f"conduction-band-edge filling at {carriers:.0e} 1/cm^3, 300 K: {filling:.4f}")
print("done: every assertion held")
```

It prints:

```
Sampled powers of available energy (dimensionless)
d=1: momentum conserved, constant element 0.01
d=1: amplitude vanishing at threshold 1.02
d=1: momentum not conserved 0.50
d=1: sampled/formula prefactor 1.002
d=2: momentum conserved, constant element 1.01
d=2: amplitude vanishing at threshold 1.98
d=2: momentum not conserved 2.01
d=2: sampled/formula prefactor 1.004
d=3: momentum conserved, constant element 2.02
d=3: amplitude vanishing at threshold 2.98
d=3: momentum not conserved 3.51
d=3: sampled/formula prefactor 0.997
d=2: power after direction average, isolated minimum 1.50
d=3: power after direction average, isolated minimum 3.00
Direct-gap threshold/gap, example masses 1.368
Example inputs (rough, silicon regime)
gap 1.12 eV
electron mass 0.32 m0, hole mass 0.55 m0
sum of masses 1.19 m0
kappa 1.0 1/nm, illustrative strength U 0.020 eV nm^3
hbar^2/m0 0.07620 eV nm^2, hbar 6.5821e-16 eV s
centre-of-mass energy 0.0320 eV
threshold at this kappa 1.1520 eV
m1 m2 m3/M 0.04733 m0^2
E=1.2 eV: available 0.0480 eV, rate 4.124e+08 1/s
E=1.3 eV: available 0.1480 eV, rate 3.922e+09 1/s
E=1.4 eV: available 0.2480 eV, rate 1.101e+10 1/s
J at E=1.4 eV: 2.8846e-03 1/(eV nm^6)
area integral/formula for J 1.0000
mean time to ionise at E=1.4 eV: 90.8 ps
Neglected effects at E=1.4 eV (rate factors unless noted)
momentum transfer at threshold 10.57 1/nm
direct Coulomb term, unit overlaps, dielectric constant 10: 0.0162 eV nm^3
direct Coulomb variation: mean factor 1.014
direct Coulomb 5 to 95 percent range 0.74 to 1.37
anisotropic electron masses (0.92, 0.19 m0), kappa on a valley axis 0.883
nonparabolic electrons, 0.5 1/eV, kappa=0: 1.168
hole mass raised to 1.0 m0: 1.625
phonon scattering rate 1e+14 1/s, width 0.0658 eV
Gaussian broadening with that as rms width 1.070
same broadening at E=1.2 eV: 2.63
ionisation/phonon rate 1.10e-04
field 0.3 MV/cm: electron-hole energy scale 0.0553 eV
gap shift alone at 400 K, gap slope -0.27 meV/K: 1.230
conduction-band-edge filling at 1e+17 1/cm^3, 300 K: 0.0037
done: every assertion held
```
